Dear colleague,

Identical fermions in a plane, paired in the $p_x-ip_y$ channel, have two gapped phases that are told apart by the sign of the chemical potential $\mu$. I use the names of Read and Green: weak pairing for $\mu>0$ and strong pairing for $\mu<0$. For each phase I derive the pair wave function, the Chern number and the states at a wall and at a vortex, and then I put in numbers for a model of your $^{40}$K gas.

## Premises and conventions

The atoms are neutral fermions of mass $m$ in a single internal state. They move in the $xy$ plane at zero temperature and are described by the mean-field Hamiltonian

$$H=\sum_{\mathbf k}\Big[\xi_k\,c^\dagger_{\mathbf k}c_{\mathbf k}+\tfrac12\big(\Delta_{\mathbf k}\,c^\dagger_{\mathbf k}c^\dagger_{-\mathbf k}+\Delta^*_{\mathbf k}\,c_{-\mathbf k}c_{\mathbf k}\big)\Big],\tag{1}$$

$$\xi_k=\frac{\hbar^2k^2}{2m}-\mu,\qquad \Delta_{\mathbf k}=\lambda\,(k_x-ik_y).$$

The pairing function is odd in $\mathbf k$, since an even part would cancel from the sum by anticommutation. I adopt the linear form at all $k$ and choose the overall phase so that the constant $\lambda$, an energy times a length, is positive. I treat $\mu$ and $\lambda$ as independent inputs, and the Feshbach resonance enters as your means of changing them.

For the bulk I take a square of area $A$ with antiperiodic boundary conditions, so that no allowed $\mathbf k$ coincides with $-\mathbf k$, and then let $A\to\infty$. I write $z=x+iy=re^{i\varphi}$ and $k_x+ik_y=ke^{i\theta}$, and $\sigma_x,\sigma_y,\sigma_z$ are the Pauli matrices. The kinetic and pairing energies are equal at a wave number $k_0$, which supplies the units:

$$k_0=\frac{2m\lambda}{\hbar^2},\qquad E_0=\lambda k_0,\qquad \mathbf q=\frac{\mathbf k}{k_0},\qquad \rho=k_0r,\qquad \nu=\frac{\mu}{E_0}.$$

With $s=q^2$ we have $\xi_k=E_0(s-\nu)$ and $|\Delta_{\mathbf k}|=E_0q$.

## Ground state and gap

The Hamiltonian is a sum of commuting terms, one for each pair $(\mathbf k,-\mathbf k)$. The two singly occupied states of a pair are untouched by the pairing and have energy $\xi_k$. On the empty state $|0\rangle$ and the doubly occupied state $c^\dagger_{\mathbf k}c^\dagger_{-\mathbf k}|0\rangle$, the term acts as the matrix

$$\begin{pmatrix}0&\Delta^*_{\mathbf k}\\ \Delta_{\mathbf k}&2\xi_k\end{pmatrix},$$

whose eigenvalues are $\xi_k\pm E_k$, with

$$E_k=\sqrt{\xi_k^2+\lambda^2k^2}=E_0\,\varepsilon,\qquad \varepsilon=\sqrt{(s-\nu)^2+s}.\tag{2}$$

The lowest of the four states has energy $\xi_k-E_k$, and a singly occupied state lies $E_k$ above it, so $E_k$ is the quasiparticle energy. Write the lowest state as $(u_{\mathbf k}+v_{\mathbf k}c^\dagger_{\mathbf k}c^\dagger_{-\mathbf k})|0\rangle$. The first row of the eigenvalue equation, $\Delta^*_{\mathbf k}v_{\mathbf k}=(\xi_k-E_k)u_{\mathbf k}$, and the normalisation give

$$g_{\mathbf k}\equiv\frac{v_{\mathbf k}}{u_{\mathbf k}}=-\frac{E_k-\xi_k}{\Delta^*_{\mathbf k}},\qquad n_k\equiv|v_{\mathbf k}|^2=\frac12\Big(1-\frac{\xi_k}{E_k}\Big).\tag{3}$$

Here $n_k$ is the momentum occupation. As $k\to0$ it tends to 1 for $\mu>0$ and to 0 for $\mu<0$. At large $k$ it falls as $1/(4q^2)$, so the density integral grows logarithmically with its upper limit. A relation between $\mu$ and the density would therefore need a cutoff as a further premise, and I state the results in terms of $\mu$.

To find the gap, minimise $\varepsilon^2$ over $s\ge0$. Its derivative $2(s-\nu)+1$ vanishes at $s=\nu-\tfrac12$, which is in range when $\nu\ge\tfrac12$; otherwise the minimum is at $s=0$. Hence

$$E_{\rm gap}=\begin{cases}|\mu|,&\nu\le\tfrac12,\\ E_0\sqrt{\nu-\tfrac14},&\nu\ge\tfrac12.\end{cases}\tag{4}$$

The gap closes if and only if $\mu=0$. It does so at $\mathbf k=0$, where the spectrum becomes the cone $E_k\simeq\lambda k$.

The decay lengths will follow from the factorisation

$$\varepsilon^2=(s+\kappa_+^2)(s+\kappa_-^2),\qquad \kappa_\pm=\tfrac12\big(1\pm\sqrt{1-4\nu}\big),$$

which you can check with $\kappa_++\kappa_-=1$ and $\kappa_+\kappa_-=\nu$. Let $\kappa_0$ be the smaller of $|{\rm Re}\,\kappa_\pm|$, and define a length $\ell$:

$$\kappa_0=\begin{cases}\tfrac12\big|1-\sqrt{1-4\nu}\big|,&\nu\le\tfrac14,\\ \tfrac12,&\nu\ge\tfrac14,\end{cases}\qquad \ell=\frac1{k_0\kappa_0}.\tag{5}$$

This length is finite for $\mu\ne0$ and diverges as $\lambda/|\mu|$ at the transition.

## The pair wave function

The pair creation operators commute with each other and square to zero. The product of the pair states is therefore an exponential,

$$|\Omega\rangle\propto\exp\Big(\tfrac12\sum_{\mathbf k}g_{\mathbf k}c^\dagger_{\mathbf k}c^\dagger_{-\mathbf k}\Big)|0\rangle=\exp\Big(\tfrac12\iint d^2r\,d^2r'\,g(\mathbf r-\mathbf r')\,\psi^\dagger(\mathbf r)\psi^\dagger(\mathbf r')\Big)|0\rangle,$$

where $\psi(\mathbf r)=A^{-1/2}\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}c_{\mathbf k}$ and

$$g(\mathbf r)=\int\frac{d^2k}{(2\pi)^2}\,e^{i\mathbf k\cdot\mathbf r}g_{\mathbf k}.$$

The component with an even number $N$ of atoms comes from the power $N/2$ in the exponential. Its wave function is the antisymmetrised product of $N/2$ factors $g$, which is proportional to the Pfaffian ${\rm Pf}\,[g(\mathbf r_i-\mathbf r_j)]$.

In scaled variables, (3) reads

$$g_{\mathbf k}=-\frac{f(s)}{q}\,e^{-i\theta},\qquad f(s)=\varepsilon-s+\nu,$$

with $f(0)=|\nu|+\nu$ and $f(\infty)=\tfrac12$. For $\mu>0$ we have $f(0)=2\nu$. For $\mu<0$ we have $f(0)=0$, and the expansion starts with $f\simeq s/(2|\nu|)$. As $k\to0$, then,

$$g_{\mathbf k}\simeq-\frac{2\mu}{\lambda\,(k_x+ik_y)}\quad(\mu>0),\qquad g_{\mathbf k}\simeq-\frac{\lambda\,(k_x-ik_y)}{2|\mu|}\quad(\mu<0).$$

To transform to real space, use the angular integral $\int_0^{2\pi}d\theta\,e^{iq\rho\cos(\theta-\varphi)}e^{-i\theta}=2\pi i\,e^{-i\varphi}J_1(q\rho)$, where $J_n$ is a Bessel function. It gives

$$g(\mathbf r)=-\frac{ik_0^2}{2\pi}\,e^{-i\varphi}\int_0^\infty dq\,f(q^2)\,J_1(q\rho).$$

Now insert $J_1(q\rho)=-\rho^{-1}\partial_qJ_0(q\rho)$ and integrate by parts. The boundary term at infinity vanishes because $f$ is bounded and $J_0$ tends to zero. The one at the origin is $f(0)/\rho$, so

$$g(\mathbf r)=-\frac{ik_0}{2\pi z}\,\big[\,|\nu|+\nu+R(\rho)\,\big],\qquad R(\rho)=\int_0^\infty dq\,2q\,f'(q^2)\,J_0(q\rho),\tag{6}$$

where

$$f'(s)=\frac{s+\frac12-\nu}{\varepsilon}-1=\frac{\frac14-\nu}{\varepsilon\,\big(\varepsilon+s+\frac12-\nu\big)}.\tag{7}$$

The remainder $R$ decays exponentially for either sign of $\mu$. To see this, write it as a two-dimensional Fourier integral,

$$R(\rho)=\frac1\pi\int d^2q\,f'(q^2)\,e^{iq_x\rho},$$

which converges absolutely because $f'$ falls at least as fast as $q^{-4}$. As a function of complex $q_x$, the integrand is analytic except at the zeros of $\varepsilon$, which lie at $q_x=\pm i\sqrt{q_y^2+\kappa_\pm^2}$. The real part of a principal square root does not decrease when a positive number is added to its argument, so these points are at least $\kappa_0$ from the real axis. By Cauchy's theorem we may shift $q_x\to q_x+i\eta$ for any $0<\eta<\kappa_0$. The shift extracts a factor $e^{-\eta\rho}$ and leaves an absolutely convergent integral, so

$$|R(\rho)|\le K_\eta\,e^{-\eta\rho},$$

with $K_\eta$ independent of $\rho$. Equation (6) now gives the two long-distance laws:

$$g(\mathbf r)\simeq-\frac{i\mu}{\pi\lambda}\,\frac1z\quad(\mu>0),\qquad |g(\mathbf r)|\le\frac{k_0K_\eta}{2\pi r}\,e^{-\eta k_0r}\quad(\mu<0).\tag{8}$$

In the strong-pairing phase the pair function falls exponentially, on the length $\ell$. In the weak-pairing phase it has a tail without any length scale, and at large separations the $N$-atom wave function is proportional to the Moore–Read Pfaffian factor ${\rm Pf}\,[1/(z_i-z_j)]$. At $\nu=\tfrac14$, (7) makes $R$ vanish, and the $1/z$ form holds at all distances.

## The Chern number

With the spinor $\Psi_{\mathbf k}=(c_{\mathbf k},c^\dagger_{-\mathbf k})^T$, (1) becomes $\tfrac12\sum_{\mathbf k}\Psi^\dagger_{\mathbf k}\mathcal H_{\mathbf k}\Psi_{\mathbf k}$ plus a constant, where

$$\mathcal H_{\mathbf k}=\lambda k_x\,\sigma_x+\lambda k_y\,\sigma_y+\xi_k\,\sigma_z.$$

Its eigenvalues are $\pm E_k$. By (3), the lower eigenvector is

$$|w\rangle=\begin{pmatrix}v_{\mathbf k}\\u_{\mathbf k}\end{pmatrix}=\begin{pmatrix}-\sqrt{n_k}\,e^{-i\theta}\\ \sqrt{1-n_k}\end{pmatrix}.$$

For $\mu\neq0$ the projector $|w\rangle\langle w|=\tfrac12(1-\mathcal H_{\mathbf k}/E_k)$ is smooth everywhere, and it has the same limit in all directions as $k\to\infty$. The plane can thus be closed into a sphere, on which the band has an integer Chern number. My sign convention is

$$\mathbf a=i\langle w|\nabla_{\mathbf k}w\rangle,\qquad C=\frac1{2\pi}\int d^2k\,\big(\partial_{k_x}a_y-\partial_{k_y}a_x\big).$$

In polar coordinates, $i\langle w|\partial_kw\rangle=0$ and $i\langle w|\partial_\theta w\rangle=n_k$. The Berry flux through the element $dk\,d\theta$ is then $(dn_k/dk)\,dk\,d\theta$. The curvature depends on the smooth projector alone, so the undefined phase $\theta$ at the origin adds nothing. Therefore

$$C=\int_0^\infty dk\,\frac{dn_k}{dk}=-n_{k\to0}=\begin{cases}-1,&\mu>0,\\ 0,&\mu<0.\end{cases}\tag{9}$$

Pairing of the opposite chirality reverses $\theta$ and with it the sign of $C$. An integer cannot change continuously, so no deformation that keeps the projector continuous on the sphere joins the two phases. Within this model you can read $|C|$ from the occupation at zero momentum.

## The edge

For a nonuniform gas, replace $\mathbf k$ by $-i\nabla$. This gives the Bogoliubov–de Gennes equations

$$\hat\xi\,U+\hat D\,V=E\,U,\qquad \hat D^\dagger U-\hat\xi\,V=E\,V,\tag{10}$$

with $\hat\xi=-\hbar^2\nabla^2/2m-\mu$ and, for uniform pairing, $\hat D=-i\lambda(\partial_x-i\partial_y)$. A solution defines the quasiparticle operator $b=\int d^2r\,(U^*\psi+V^*\psi^\dagger)$. I take walls to be hard, so that $U=V=0$ on them.

Let the gas fill $x>0$, with $\lambda$ constant up to the wall. Put $X=k_0x$ and take solutions proportional to $e^{ik_yy}$, with $p=k_y/k_0$. The operator in (10) becomes

$$\mathcal H/E_0=M+p\,\sigma_y,\qquad M=(-\partial_X^2+p^2-\nu)\,\sigma_z-i\sigma_x\,\partial_X.$$

Since $M$ anticommutes with $\sigma_y$, we have $(\mathcal H/E_0)^2=M^2+p^2$. A state of zero energy must therefore have $p=0$ and be annihilated by $M$. The anticommutation also lets us choose the null vectors of $M$, at any $p$, in the form $\chi F(X)$ with $\sigma_y\chi=\tau\chi$ and $\tau=\pm1$. Their energy is $\tau pE_0$.

Using $\sigma_z\sigma_x=i\sigma_y$, the condition $M\chi F=0$ becomes $-F''+\tau F'+(p^2-\nu)F=0$. The trial function $e^{-\kappa X}$ solves it when

$$\kappa^2+\tau\kappa+\nu-p^2=0.$$

A solution that vanishes at the wall needs both exponentials, so both roots $\kappa_1,\kappa_2$ must have positive real parts. Their sum is $-\tau$ and their product is $\nu-p^2$. The conditions are thus $\tau=-1$ and $p^2<\nu$, which can be met if and only if $\mu>0$. The result is

$$F\propto\frac{e^{-\kappa_1X}-e^{-\kappa_2X}}{\kappa_2-\kappa_1},\qquad E=-\lambda k_y,\qquad |k_y|<k_\mu\equiv\frac{\sqrt{2m\mu}}{\hbar},\tag{11}$$

with the limit understood when the roots coincide. One branch crosses zero energy, matching $|C|=1$. It is chiral: its group velocity is $-\lambda/\hbar$ along $y$ for every allowed $k_y$. At $k_y=0$ the roots are $\kappa_\pm$, so the mode penetrates a distance $\ell$ into the gas.

The function $F$ is real and even in $p$. Choosing $\chi=(e^{i\pi/4},e^{-i\pi/4})^T/\sqrt2$, we obtain

$$b_{k_y}\propto\int d^2r\,F\,e^{-ik_yy}\big(e^{-i\pi/4}\psi+e^{i\pi/4}\psi^\dagger\big),\qquad b^\dagger_{k_y}=b_{-k_y}.$$

The field built from these operators is Hermitian, so the edge carries a chiral Majorana mode.

## Vortices in the weak-pairing phase

I model a vortex by the pairing amplitude $\lambda e^{i\varphi}$, with a core of zero radius. Fermion antisymmetry selects the symmetrised ordering

$$\hat D=\tfrac12\big\{\lambda e^{i\varphi},\,-i(\partial_x-i\partial_y)\big\},$$

where the braces denote the anticommutator. Since $\partial_x-i\partial_y=e^{-i\varphi}(\partial_r-ir^{-1}\partial_\varphi)$, both $\hat D$ and $\hat D^\dagger$ act on functions of $r$ alone as $-i\lambda\,[\partial_r+1/(2r)]$. With the same spinor $\chi$ as at the edge, a solution $\chi F(\rho)$ of (10) with $E=0$ obeys

$$F''+\Big(\frac1\rho+1\Big)F'+\Big(\frac1{2\rho}+\nu\Big)F=0.$$

The substitution $F=e^{-\rho/2}G$ reduces this to Bessel's equation, $G''+G'/\rho+(\nu-\tfrac14)G=0$. The solution that is finite at the centre is

$$F\propto e^{-\rho/2}\,J_0\Big(\rho\sqrt{\nu-\tfrac14}\Big).\tag{12}$$

For $\nu<\tfrac14$ the Bessel function becomes the modified function $I_0$, which grows with the exponent $\rho\sqrt{1/4-\nu}$. The solution is thus normalisable if and only if $\mu>0$, and its envelope then decays on the length $\ell$. With $\int d^2r\,F^2=1$, the operator

$$\gamma=\int d^2r\,F\,\big(e^{-i\pi/4}\psi+e^{i\pi/4}\psi^\dagger\big)$$

satisfies $\gamma^\dagger=\gamma$ and $\gamma^2=1$ and commutes with the Hamiltonian. It is a Majorana zero mode.

Now take $2L$ such vortices, with $L\ge2$. My further premises are that each carries this one zero mode and no other, that their distances from each other and from the walls are so large that overlaps can be dropped, and that they are moved adiabatically. The operators then obey $\{\gamma_i,\gamma_j\}=2\delta_{ij}$. They combine into $L$ ordinary fermion modes $(\gamma_{2j-1}+i\gamma_{2j})/2$ of zero energy, which give $2^L$ ground states, or $2^{L-1}$ for each parity of the atom number.

At vortex $j$, the other vortices add a phase $\alpha_j$ to the pairing amplitude. By (10), this multiplies $U$ by $e^{i\alpha_j/2}$ and $V$ by $e^{-i\alpha_j/2}$, so $\gamma_j$ changes sign when $\alpha_j$ advances by $2\pi$. Being Hermitian, $\gamma_j$ can acquire no further continuous phase.

Exchange vortices 1 and 2 anticlockwise along a path that encloses no other vortex. The phase from the remaining vortices is single-valued in that region and can be left out. The phases that the two supply to each other may be chosen initially as $\alpha_2=\alpha_1+\pi$, and each advances by $\pi$ during the exchange. Vortex 1 arrives at the second site with phase $\alpha_2$, while vortex 2 arrives at the first with phase $\alpha_1+2\pi$. Hence

$$\gamma_1\to\gamma_2,\qquad\gamma_2\to-\gamma_1.$$

Multiplying out shows that $\gamma\to B_{12}\gamma B_{12}^\dagger$ produces this map, with $B_{12}=(1+\gamma_2\gamma_1)/\sqrt2$ up to a phase. Defining $B_{23}$ in the same way, we find

$$[B_{12},B_{23}]=\tfrac12\,[\gamma_2\gamma_1,\gamma_3\gamma_2]=\gamma_1\gamma_3\neq0.\tag{13}$$

The final state depends on the order of the exchanges, so the vortices of the weak-pairing phase are non-Abelian.

## The strong-pairing phase is Abelian

For $\mu<0$ one inequality covers hard walls of any shape and any arrangement of vortices. Take a normalised solution of (10). Form the inner product of the first equation with $U$ and of the second with $V$, and subtract. The pairing terms leave $\langle U|\hat DV\rangle-\langle U|\hat DV\rangle^*$, which is imaginary, so the real part is

$$\langle U|\hat\xi|U\rangle+\langle V|\hat\xi|V\rangle=E\,\big(\|U\|^2-\|V\|^2\big).$$

The kinetic energy is non-negative, so the left side is at least $|\mu|$. The right side is at most $|E|$, because $\|U\|^2+\|V\|^2=1$. Therefore

$$|E|\ge|\mu|\qquad(\mu<0).\tag{14}$$

There is no gapless edge branch and no zero mode at a vortex. The ground state for given vortex positions is unique and separated from the excited states by a gap. By the adiabatic theorem, a slow exchange that restores the Hamiltonian multiplies this state by a phase factor. Phase factors commute, so the phase is Abelian. The bound also holds while $\hat D$ is scaled to zero, which connects the strong-pairing state to the empty state without closing the gap.

## Numbers for potassium-40

Take $m=$ 39.96 amu. As assumed parameters of the model, let $\lambda/\hbar=$ 3 mm/s and $|\mu|/h=$ 5 kHz, where $h=2\pi\hbar$. The two signs of $\mu$ stand for two settings of the field near the $p$-wave resonance, with the same $\lambda$ assumed at both. The numbers that follow are those of this model.

The units are $1/k_0=$ 0.265 µm and $E_0/h=$ 1.80 kHz. The table uses (4), (5) and (9), and its last row comes from integrating (6) numerically at a separation $r=$ 1 µm.

| Quantity | Weak pairing, $\mu>0$ | Strong pairing, $\mu<0$ |
|---|---|---|
| $\nu$ | 2.77 | −2.77 |
| $E_{\rm gap}/h$ (kHz) | 2.86 | 5 |
| $E_{\rm gap}/k_B$ (nK) | 137 | 240 |
| $\ell$ (µm) | 0.530 | 0.214 |
| $n_{k\to0}$ | 1 | 0 |
| $C$ | −1 | 0 |
| $\lvert g(\mathbf r)\rvert$ (µm⁻²) | 3.4 | 0.0022 |

At this separation the $1/z$ tail of (8) alone gives $\mu/(\pi\lambda r)=$ 3.3 µm⁻² for the weak-pairing pair function. In that phase the Majorana branch runs along the wall at 3 mm/s, for $|k_y|$ below $k_\mu=$ 6.29 µm⁻¹. Each vortex binds the zero mode (12), whose first node lies at a radius of 0.401 µm. When you tune to the strong-pairing setting, both kinds of mode are absent, and by (14) every quasiparticle, in the bulk, at a wall or at a vortex, has $E/h$ of at least 5 kHz.